# Fan and Debye-Waller Band Shifts from Two Derivations, part 2

How do nuclear vibrations shift a nondegenerate electron level $\varepsilon_{n\mathbf k}$ in a periodic box of $N$ cells? Hartree atomic units are used. One electron has $H=p^2/2+V$ and Bloch states $|n\mathbf k\rangle$ normalized over the box. The index $i=(l\kappa\alpha)$ denotes cell $l$ (origin $\mathbf R_l$), atom $\kappa$ (mass $M_\kappa$) and Cartesian direction $\alpha$; $R_i$ is a nuclear coordinate, $u_i$ its small displacement. Let $A_i=\partial V/\partial R_i$ and $B_{ij}=\partial^2V/\partial R_i\partial R_j$. Rigid ions carry their potentials with them, so $B_{ij}$ then vanishes between different nuclei. Symmetry gives

$$
\Delta\varepsilon=\frac12\sum_{ij}C_{ij}\langle u_iu_j\rangle ,\qquad C_{ij}=\frac{\partial^2\varepsilon}{\partial R_i\partial R_j}, \tag{1}
$$

$$
\sum_{l'\kappa'}C_{l\kappa\alpha,\,l'\kappa'\beta}=0 . \tag{2}
$$

Harmonic modes $\mathbf q\nu$ have frequency $\omega_{\mathbf q\nu}$, polarization vectors $e_{\kappa\alpha,\nu}(\mathbf q)$ and thermal occupation $n_{\mathbf q\nu}$; uniform translations are omitted. The couplings are $h_{mn,\kappa\alpha}(\mathbf k,\mathbf q)=\langle m,\mathbf k+\mathbf q|\sum_le^{i\mathbf q\cdot\mathbf R_l}A_{l\kappa\alpha}|n\mathbf k\rangle$ and $g_{mn\nu}(\mathbf k,\mathbf q)=\sum_{\kappa\alpha}e_{\kappa\alpha,\nu}h_{mn,\kappa\alpha}/\sqrt{2M_\kappa\omega_{\mathbf q\nu}}$.

The first derivation, perturbation theory for electron and phonons together, gave the Fan shift, with $\Delta=\varepsilon_{n\mathbf k}-\varepsilon_{m,\mathbf k+\mathbf q}$:

$$
\Delta\varepsilon^{\rm F}_{\rm dyn}=\frac1N\sum_{\mathbf q\nu m}|g_{mn\nu}(\mathbf k,\mathbf q)|^2\left[\frac{n_{\mathbf q\nu}}{\Delta+\omega_{\mathbf q\nu}}+\frac{n_{\mathbf q\nu}+1}{\Delta-\omega_{\mathbf q\nu}}\right]. \tag{11}
$$

The term $m=n$, $\mathbf q=0$ is nuclear relaxation around the electron, set apart from the band shift. The bracket equals

$$
\frac{n(\Delta-\omega)+(n+1)(\Delta+\omega)}{\Delta^2-\omega^2}
=\frac{(2n+1)\Delta+\omega}{\Delta^2-\omega^2}. \tag{12}
$$

At 0 K its first correction to $1/\Delta$ is $+\omega/\Delta^2$. For $\omega\ll|\Delta|$,

$$
\Delta\varepsilon^{\rm F}=\frac1N\sum_{\mathbf q\nu}(2n_{\mathbf q\nu}+1){\sum_m}'\frac{|g_{mn\nu}(\mathbf k,\mathbf q)|^2}{\varepsilon_{n\mathbf k}-\varepsilon_{m,\mathbf k+\mathbf q}}, \tag{13}
$$

where the prime excludes $m=n$ at $\mathbf q=0$. With $U_{\kappa,\alpha\beta}=\langle u_{l\kappa\alpha}u_{l\kappa\beta}\rangle$, the Debye-Waller shift for rigid ions is

$$
\Delta\varepsilon^{\rm DW}=\frac12\sum_{\kappa\alpha\beta}U_{\kappa,\alpha\beta}\,d_{\kappa,\alpha\beta},\qquad
d_{\kappa,\alpha\beta}=\langle n\mathbf k|\sum_lB_{l\kappa\alpha,l\kappa\beta}|n\mathbf k\rangle. \tag{15}
$$

Writing translation as a commutator with $p_\beta$ gave

$$
\sum_\kappa h_{mn,\kappa\beta}(\mathbf k,0)=-i(\varepsilon_{n\mathbf k}-\varepsilon_{m\mathbf k})\langle m\mathbf k|p_\beta|n\mathbf k\rangle. \tag{17}
$$

With $\mathcal A_{\kappa\alpha}=\sum_lA_{l\kappa\alpha}$ and $S_{\kappa,\alpha\beta}$ the sum over $m$ in (20), completeness gave

$$
{\rm Re}\,S_{\kappa,\alpha\beta}=\frac12\langle n|-i\mathcal A_{\kappa\alpha}p_\beta+ip_\beta\mathcal A_{\kappa\alpha}|n\rangle
=-\frac i2\langle n|[\mathcal A_{\kappa\alpha},p_\beta]|n\rangle, \tag{19}
$$

and hence, for rigid ions,

$$
d_{\kappa,\alpha\beta}=-2\,{\rm Re}\sum_{m\ne n}\frac{h^*_{mn,\kappa\alpha}(\mathbf k,0)\sum_{\kappa'}h_{mn,\kappa'\beta}(\mathbf k,0)}{\varepsilon_{n\mathbf k}-\varepsilon_{m\mathbf k}}. \tag{20}
$$

The second derivation obtains the static results (13), (15) and (20) from the level at fixed nuclear positions.

### Curvature of the electron level

Hold the nuclei at fixed positions and let the normalized state $|n\rangle$ and its energy $\varepsilon_n$ follow these positions. Here $n$ and $M$ label all states of the box, with their wavevectors included. Differentiate $(H-\varepsilon_n)|n\rangle=0$ with respect to $R_i$:

$$
(H-\varepsilon_n)|\partial_in\rangle=-(A_i-\partial_i\varepsilon_n)|n\rangle. \tag{21}
$$

Projection onto $\langle n|$ makes the left side zero and gives $\partial_i\varepsilon_n=\langle n|A_i|n\rangle$. Projection onto another state $M$ gives

$$
\langle M|\partial_in\rangle=\frac{\langle M|A_i|n\rangle}{\varepsilon_n-\varepsilon_M}. \tag{22}
$$

Now differentiate $\partial_j\varepsilon_n=\langle n|A_j|n\rangle$ with respect to $R_i$. The operator contributes $B_{ij}$, and the two state vectors contribute complex conjugates of each other. The component of $|\partial_in\rangle$ along $|n\rangle$ is imaginary, since $\langle n|n\rangle=1$, and it drops out because $\langle n|A_j|n\rangle$ is real. Hence

$$
C_{ij}=\langle n|B_{ij}|n\rangle+F_{ij},\qquad
F_{ij}=2\,{\rm Re}\sum_{M\ne n}\frac{\langle n|A_j|M\rangle\langle M|A_i|n\rangle}{\varepsilon_n-\varepsilon_M}. \tag{23}
$$

These are the coefficients of equation (1). Both terms come from differentiating one function twice, so neither may be kept without the other.

### Thermal average over the nuclei

Let $w_{is}$ be the real orthonormal eigenvectors of the mass-scaled force-constant matrix of the whole box, so that $u_i=\sum_sw_{is}Q_s/\sqrt{M_i}$. In a stationary state of an oscillator with coordinate $Q$ and momentum $P$, the mean of $QP+PQ$ is constant in time. Its rate of change is $2\langle P^2\rangle-2\omega^2\langle Q^2\rangle$, so $\langle P^2\rangle=\omega^2\langle Q^2\rangle$. The energy $\frac12\langle P^2\rangle+\frac12\omega^2\langle Q^2\rangle$ then equals $\omega^2\langle Q^2\rangle$. Setting its thermal mean to $\omega(n+\frac12)$ gives

$$
\langle Q_s^2\rangle=\frac{2n_s+1}{2\omega_s}. \tag{24}
$$

Different modes are uncorrelated. Within one frequency, the sum $\sum_sw_{is}w_{js}$ is a projector and does not depend on the basis chosen. The real vectors can therefore be replaced by the Bloch vectors $N^{-1/2}e_{\kappa\alpha,\nu}(\mathbf q)e^{i\mathbf q\cdot\mathbf R_l}$, with one factor conjugated:

$$
\langle u_{l\kappa\alpha}u_{l'\kappa'\beta}\rangle=\frac1N\sum_{\mathbf q\nu}\frac{2n_{\mathbf q\nu}+1}{2\omega_{\mathbf q\nu}\sqrt{M_\kappa M_{\kappa'}}}\,e_{\kappa\alpha,\nu}e^*_{\kappa'\beta,\nu}\,e^{i\mathbf q\cdot(\mathbf R_l-\mathbf R_{l'})}. \tag{25}
$$

Insert this into $\frac12\sum_{ij}F_{ij}\langle u_iu_j\rangle$. The factor $\frac12$ cancels the 2 in (23). For each $\mathbf q\nu$, the sum over $i$ of $\langle M|A_i|n\rangle$ with its weights is $g_{mn\nu}(\mathbf k,\mathbf q)$ if $M=(m,\mathbf k+\mathbf q)$ and zero otherwise. The sum over $j$ gives the complex conjugate. The outcome is

$$
\frac12\sum_{ij}F_{ij}\langle u_iu_j\rangle=\frac1N\sum_{\mathbf q\nu}(2n_{\mathbf q\nu}+1){\sum_m}'\frac{|g_{mn\nu}|^2}{\varepsilon_{n\mathbf k}-\varepsilon_{m,\mathbf k+\mathbf q}}, \tag{26}
$$

which is (13). For rigid ions the $B$ part of (23) involves one nucleus at a time and gives (15) directly.

### Translation without a commutator

A common displacement $\mathbf a$ of all nuclei leaves the level unchanged, whatever the starting positions: $\varepsilon_n(\mathbf R+\mathbf a)=\varepsilon_n(\mathbf R)$. Differentiate once with respect to $a_\beta$ and once with respect to $R_{l\kappa\alpha}$, then set $\mathbf a=0$. This is the sum rule (2). With (23) it reads

$$
\sum_{l'\kappa'}\langle n|B_{l\kappa\alpha,l'\kappa'\beta}|n\rangle=-\sum_{l'\kappa'}F_{l\kappa\alpha,l'\kappa'\beta}. \tag{27}
$$

For rigid ions a single term survives on the left, the one with both derivatives on the same nucleus. On the right, $\sum_{l'\kappa'}A_{l'\kappa'\beta}$ has the period of the lattice, so it connects $n\mathbf k$ only with $m\mathbf k$. Between two states of equal wavevector, $A_{l\kappa\alpha}$ has the same element in every cell, because the Bloch phases cancel. That element is $h_{mn,\kappa\alpha}(\mathbf k,0)/N$. Thus

$$
\langle n|B_{l\kappa\alpha,l\kappa\beta}|n\rangle=-\frac2N{\rm Re}\sum_{m\ne n}\frac{h^*_{mn,\kappa\alpha}\sum_{\kappa'}h_{mn,\kappa'\beta}}{\varepsilon_{n\mathbf k}-\varepsilon_{m\mathbf k}},
$$

and summing over the $N$ cells gives (20).

The static sums were tested on a box of three cells in a row. Lowest eigenvalues were computed with the nuclei displaced along each normal mode, and their curvatures were averaged with (24) at 300 K. The shift is $-0.318248$ mHa, and the Bloch sums (13), (15) and (20) give the same number to the digits printed.

### What each derivation assumes

The first derivation assumes that electron and phonons can be treated by perturbation theory in their joint state space. It keeps the phonon energy in the denominators and needs the static limit only at the end. It also shows the relaxation of the nuclei around the electron, which the second derivation cannot contain because its nuclei move independently of the electron.

The second derivation assumes from the start that the level follows the nuclei. It needs no phonon quanta in the electron problem, and it can be checked by displacing atoms. It fails where an electronic denominator is comparable with a phonon energy.

They also use translation differently. The commutator argument acts on operators, and the derivative argument uses the invariance of the eigenvalue. Both need a complete set of states, the first in (19) and the second in (23). The derivative argument separates two assumptions: (27) follows from translational invariance, while (20) also needs rigid ions.

If the potential responds nonlinearly to the ions, moving one nucleus changes the force operator of another, and $B_{ij}$ has elements between different nuclei. As an example, replace $V$ by $V+sV^2$ with $s=0.3$ Ha⁻¹, for two ions set closer together than in the crystal treated below. The sum rule (27) still holds to rounding. Formula (20) is wrong by about 10 percent, relative to the norm of the true second derivatives for moving one sublattice as a whole. That figure belongs to this potential and is no estimate for other systems. A self-consistent potential is in general not a sum of rigid ionic potentials, so using (20) with it is an approximation.

### Long acoustic waves

For a uniform displacement, the Fan and Debye-Waller terms cancel. It does not follow that they cancel for a long wave. Give every nucleus the displacement pattern $\hat{\mathbf x}\,e^{iqx}$ of unit amplitude, with $x$ its equilibrium coordinate, and take the bottom of a band at $\Gamma$ in a crystal with inversion symmetry.

The terms with $m\ne n$, together with the Debye-Waller term, cancel at $q=0$ by (20). By inversion they are even in $q$, so their sum starts as $q^2$. The term with $m=n$ behaves differently. Its matrix element vanishes at $q=0$ by (17), and therefore starts as $q$ times a constant, while its denominator is $-q^2/(2m^*)$ with $m^*$ the band mass. The square of the first divided by the second tends to a constant.

The crystal of the next section shows both behaviours. For $q=0.02$ and $0.01$ in units of $2\pi/a$, where $a$ is the lattice constant, the intraband term is $-0.02158$ and $-0.02159$ Ha/bohr². The remainder is $-1.016\times10^{-5}$ and $-2.54\times10^{-6}$ Ha/bohr², a ratio of 4.0. These values belong to a plane-wave cutoff of 5.8 Ha. At 13 Ha the intraband term is $-0.02154$ and $-0.02156$ and the remainder $-1.033\times10^{-5}$ and $-2.58\times10^{-6}$ Ha/bohr², with the same ratio.

At finite temperature, the mean squared amplitude of a long acoustic wave grows as $1/q^2$. In three dimensions the volume element $q^2dq$ compensates this, and the static sum converges. A grid of $L^3$ wavevectors misses a region of radius proportional to $1/L$ around $q=0$, and so makes an error proportional to $1/L$. At zero temperature the mean squared amplitude grows only as $1/q$, and the error falls as $1/L^2$. Close to $q=0$ the electronic denominator $q^2/(2m^*)$ drops below the optical phonon energies and, still closer, below the acoustic phonon energy, which is linear in $q$. For the phonons concerned, the static form itself is not justified there.

### A model crystal

Take a cubic crystal of CsCl type with $a=6$ bohr and two ions per cell, whose potentials are Gaussian wells of width 1 bohr and depths 1.0 Ha (A) and 0.5 Ha (B). The masses are 40000 and 60000 electron masses. Central springs of 0.02 Ha/bohr² join nearest neighbours, and springs of 0.01 Ha/bohr² join like ions one lattice constant apart. These are round parameters and represent no material. The level is the lowest one at $\Gamma$, at $-0.1408$ Ha; the next level there lies at $0.2518$ Ha.

Cubic symmetry makes $d_\kappa$ a multiple of the unit matrix. Direct second derivatives and the first-order sum (20) both give

$$
d_A=0.05541,\qquad d_B=0.00182\ \text{Ha/bohr}^2 .
$$

With only the 20 lowest of the 147 bands, (20) gives 0.0486 and 0.0024 Ha/bohr². The first is 12 percent too small and the second 33 percent too large, each relative to the full value. Truncation can thus err in either direction.

On the grid with $L=16$, the mean squared displacements along one axis at 0 K are 0.010448 bohr² for A and 0.008674 bohr² for B. The three directions contribute equally, so

$$
\Delta\varepsilon^{\rm DW}=\frac32\,(0.010448\times0.05541+0.008674\times0.00182)\ \text{Ha}=0.892\ \text{mHa}.
$$

The static Fan shift is $-1.087$ mHa. Their sum is $-0.195$ mHa, or $-5.3$ meV, much smaller than either part. The same grid gives:

| $T$ (K) | Fan (mHa) | Debye-Waller (mHa) | Total (mHa) |
|---|---|---|---|
| 0 | $-1.087$ | 0.892 | $-0.195$ |
| 300 | $-2.247$ | 1.899 | $-0.347$ |
| 600 | $-4.159$ | 3.530 | $-0.628$ |

All these figures use a plane-wave cutoff of 5.8 Ha (147 waves at $\Gamma$), and their last digits depend on it. At 9 Ha the second level is $0.2516$ Ha, $d_A$ is $0.05554$ Ha/bohr², the entries of the table grow in size by about 0.2 percent, and the totals are $-0.195$, $-0.348$ and $-0.630$ mHa.

The signs can be understood. This is the lowest level of the box, so every Fan denominator is negative. Summing (20) over $\kappa$ with $\alpha=\beta$ turns the numerator into a square, which makes $d_A+d_B$ positive for the same reason. Here $d_A$ and $d_B$ are also positive separately, so the Debye-Waller shift is positive.

At high temperature $2n+1$ tends to $2k_BT/\omega$, and both parts become proportional to $T$. From 300 to 600 K the total grows by a factor of 1.8, still short of 2 because $2n+1$ exceeds its limit $2k_BT/\omega$ by a larger fraction at 300 K than at 600 K.

At 0 K the dynamic formula (11) changes the Fan shift from $-1.087$ to $-1.083$ mHa. The change is upward, as (12) requires for the lowest level. It is 0.3 percent of the Fan shift but 1.8 percent of the total, because the cancellation magnifies it.

For $L=8$, 12 and 16 the static total at 300 K is $-0.3392$, $-0.3446$ and $-0.3473$ mHa. The two steps are in the ratio 2.1, where a $1/L$ law gives 2. Extrapolation in $1/L$ from the last two grids gives

$$
\Delta\varepsilon(300\ \text{K})\approx-0.355\ \text{mHa}=-9.7\ \text{meV}.
$$

This is the limit of the static theory at the 5.8 Ha cutoff; a cutoff of 9 Ha gives $-0.356$ mHa. The smallest nonzero wavevector for $L=16$ is $2\pi/96=0.065$ bohr⁻¹. With a free-electron mass its kinetic energy is 2.1 mHa, not far above the optical phonon energy of 1.5 mHa at $\Gamma$. The dynamic correction was computed at 0 K alone, so the values at 300 and 600 K carry an error from this source that has not been determined. Anharmonic motion, thermal expansion, electron–electron interaction and higher orders in the displacements are also left out. The full figures are in the numerical output.

## Numbers as computed

```
Lattice constant: 6.0 bohr; Gaussian width: 1.0 bohr
Well depths A, B: 1.0, 0.5 Ha
Masses A, B: 40000, 60000 electron masses
Springs AB, same: 0.020, 0.010 Ha/bohr^2
Plane-wave cutoff: 5.8 Ha; waves at Gamma: 147
Lowest two Gamma levels: -0.140821, 0.251762 Ha
Gamma optical phonon energy: 1.49071 mHa
d_xx A, direct: 0.05541010 Ha/bohr^2
d_xx A, first-order sum: 0.05541010 Ha/bohr^2
d_xx A, 20 bands: 0.04861738 Ha/bohr^2
d_xx B, direct: 0.00182410 Ha/bohr^2
d_xx B, first-order sum: 0.00182410 Ha/bohr^2
d_xx B, 20 bands: 0.00243054 Ha/bohr^2
Electron-boson mean shift/coupling^2, exact: -0.703597 Ha
Same, second-order formula: -0.703598 Ha
Largest rigid-ion identity error: 9.9e-16 Ha/bohr^2
3-cell shift at 300 K, Bloch sum: -0.318248 mHa
3-cell shift at 300 K, displaced: -0.318248 mHa
Non-rigid general sum-rule error: 7.6e-17 Ha/bohr^2
Non-rigid one-site relative error: 9.911 percent
q=0.02 (2pi/a), intraband: -0.0215776 Ha/bohr^2
q=0.02, interband + DW: -1.0156e-05 Ha/bohr^2
q=0.01 (2pi/a), intraband: -0.0215903 Ha/bohr^2
q=0.01, interband + DW: -2.5382e-06 Ha/bohr^2
0 K, L=16, Fan: -1.08686 mHa
0 K, L=16, Debye-Waller: 0.89213 mHa
0 K, L=16, total: -0.19473 mHa = -5.299 meV
0 K, <u_x^2> A, B: 0.010448, 0.008674 bohr^2
300 K, L=16, Fan: -2.24660 mHa
300 K, L=16, Debye-Waller: 1.89931 mHa
300 K, L=16, total: -0.34730 mHa = -9.450 meV
300 K, <u_x^2> A, B: 0.022145, 0.021452 bohr^2
600 K, L=16, Fan: -4.15869 mHa
600 K, L=16, Debye-Waller: 3.53033 mHa
600 K, L=16, total: -0.62836 mHa = -17.099 meV
600 K, <u_x^2> A, B: 0.041133, 0.040771 bohr^2
0 K, L=16, dynamic Fan: -1.08337 mHa
0 K, L=16, dynamic total: -0.19124 mHa
L=8, static totals at 0, 300 K: -0.19372, -0.33917 mHa
L=12, static totals at 0, 300 K: -0.19448, -0.34464 mHa
L=16, static totals at 0, 300 K: -0.19473, -0.34730 mHa
300 K total, 1/L extrapolation: -0.35527 mHa = -9.667 meV
```
